# The zero-temperature Thomas-Fermi accumulation layer at an electron-injecting contact

A calculation of an electron-injecting contact has to decide how far into the solid the mesh must run and what to impose at its far end. If the accumulated charge decayed exponentially, a few screening lengths would do. In the Thomas-Fermi model of an undoped solid at zero temperature it decays as a power of depth, and there is no fixed screening length. The shape of this tail settles where the mesh may stop, and its limits settle when the Thomas-Fermi model must give way to a better one.

## Setting and signs

The solid fills $x>0$. It has constant permittivity $\varepsilon$ and one isotropic parabolic conduction band of mass $m$ with two spin states. There are no donors, traps or mobile ions. Let $e\phi(x)$, with $e>0$, be the depth of the band edge below the Fermi level. The band-edge energy measured from the Fermi level is then $-e\phi$, so $\phi$ is the electrostatic potential up to a constant. The charge density is $-en$, and Poisson's equation $\phi''=-\rho/\varepsilon$ becomes

$$\phi''=\frac{e\,n}{\varepsilon}.$$

The contact fixes $\phi(0)=\phi_s>0$. Deep inside there is neither field nor charge. The field $F=-\phi'$ is positive, points into the solid, and pulls electrons towards the contact.

## First case: a frozen density

Suppose that the density keeps its surface value $n_s$ wherever $\phi>0$. Define

$$u=\frac{\phi}{\phi_s},\qquad \ell^2=\frac{\varepsilon\phi_s}{e\,n_s}.$$

Then $u''=1/\ell^2$. The solution with $u(0)=1$ that meets zero with zero slope is $u=(1-x/\sqrt2\,\ell)^2$. This layer has a sharp end at $x=\sqrt2\,\ell$.

A real electron gas thins out as $\phi$ falls. Let $n=n_s u^p$, so that $u''=u^p/\ell^2$. Multiplying by $u'$ makes both sides total derivatives:

$$\frac{d}{dx}\frac{u'^2}{2}=\frac{d}{dx}\frac{u^{p+1}}{(p+1)\ell^2}
\quad\Rightarrow\quad u'^2=\frac{2u^{p+1}}{(p+1)\ell^2}.$$

The integration constant vanishes because the slope is zero where $u=0$. Taking the negative root, for $p\neq1$,

$$\frac{d}{dx}u^{-(p-1)/2}=-\frac{p-1}{2}\,u^{-(p+1)/2}u'=\frac{p-1}{\ell\sqrt{2(p+1)}}.$$

The right side is constant, so with $u(0)=1$

$$u=\left(1+\frac{x}{x_p}\right)^{-2/(p-1)},\qquad x_p=\frac{\ell\sqrt{2(p+1)}}{p-1}.$$

Two limits test this. At $p=0$, $x_p=-\sqrt2\,\ell$ and the exponent is $+2$, which is the parabola above. As $p\to1$, $x_p\to\infty$ while $(p-1)x_p\to2\ell$, so $u\to e^{-x/\ell}$, the solution of the linear equation $u''=u/\ell^2$. For $p<1$ the layer has an edge; for $p>1$ it has a power-law tail.

## The Fermi gas: $p=3/2$

In the Thomas-Fermi model each point holds a uniform gas filled up to the Fermi level:

$$\frac{\hbar^2k_F^2}{2m}=e\phi,\qquad n=\frac{2}{(2\pi)^3}\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}=\frac{(2me\phi)^{3/2}}{3\pi^2\hbar^3}.$$

Thus $p=3/2$. The exponent is $-2/(1/2)=-4$ and $x_p=\ell\sqrt5/(1/2)=2\sqrt5\,\ell$. Writing $x_0$ for this length,

$$\boxed{\;\phi=\frac{\phi_s}{(1+x/x_0)^4},\qquad n=\frac{n_s}{(1+x/x_0)^6},\qquad x_0^2=\frac{20\,\varepsilon\phi_s}{e\,n_s}\;}$$

The sixth power follows from $n\propto\phi^{3/2}$.

The interior condition needs care. If $\phi$ tended to a positive constant, charge would remain and $\phi''$ could not vanish. If $\phi$ crossed zero with a finite slope, there would be no charge beyond to remove the field. Reaching zero with zero slope at finite depth is excluded too: by the first integral $u^{-1/4}$ grows linearly in $x$, so $u=0$ lies at infinity. A field-free interior therefore requires the band edge to approach the Fermi level asymptotically.

**Independence from the contact.** Let $X=x+x_0$ and write Poisson's equation as $\phi''=A\phi^{3/2}$, with $A=e(2me)^{3/2}/(3\pi^2\varepsilon\hbar^3)$. Inserting $\phi=C/X^4$ gives $20C/X^6=AC^{3/2}/X^6$, hence

$$C=\frac{400}{A^2}=\frac{3600\pi^4\varepsilon^2\hbar^6}{e^2(2me)^3}=\frac{450\,\pi^4\varepsilon^2\hbar^6}{m^3e^5}.$$

The contact enters through the shift alone, $x_0=(C/\phi_s)^{1/4}$. In the strong-contact limit $x_0\to0$, and at fixed depth $x$ the potential saturates at $C/x^4$. Within this model, a stronger contact then adds charge near the surface and hardly any deeper down.

**Field, charge and pressure.** Differentiating at $x=0$ gives $F_s=4\phi_s/x_0$. Integrating the density gives the sheet density $N_s=n_s\int_0^\infty(1+x/x_0)^{-6}dx=n_sx_0/5$. Gauss's law requires $N_s=\varepsilon F_s/e$, and indeed $4\varepsilon\phi_s/(ex_0)=n_sx_0/5$ by the definition of $x_0$.

The first integral in dimensional form is $\phi'^2=\tfrac45A\phi^{5/2}$. Multiplying by $\varepsilon/2$ and using $\varepsilon A\phi^{3/2}=en$,

$$\frac{\varepsilon F^2}{2}=\frac25\,n\,e\phi .$$

The right side is the pressure of the Fermi gas, two thirds of its kinetic energy density $\tfrac35ne\phi$. The electric stress holds the gas against the contact at every depth.

## Numbers for one contact

Take $m=0.15$ electron masses, relative permittivity 20 and $e\phi_s=0.20$ eV. Then $k_F=0.8874\ \mathrm{nm^{-1}}$ at the surface, and

$$n_s=\frac{(0.8874\ \mathrm{nm^{-1}})^3}{3\pi^2}=2.36\times10^{19}\ \mathrm{cm^{-3}}.$$

Counting plane waves in a periodic box of side 300 nm gives 1.0005 times this density. The shift is $x_0=13.69$ nm, so

$$F_s=\frac{4\times0.20\ \mathrm V}{13.69\ \mathrm{nm}}=0.584\ \mathrm{MV/cm},$$

$$N_s=\frac{2.36\times10^{19}\times1.369\times10^{-6}}{5}\ \mathrm{cm^{-2}}=6.46\times10^{12}\ \mathrm{cm^{-2}},$$

or $1.035\ \mathrm{\mu C/cm^2}$.

Direct integration of Poisson's equation, with the starting field found by bisection and no use of the closed form, also gives 0.584 MV/cm. At $x=x_0$ it gives $e\phi=12.5$ meV, which is $200/2^4$. At $x=3x_0$ it gives 0.781 meV, which is $200/4^4$. Between these depths the logarithmic slopes in $x+x_0$ are $-4.000$ for $\phi$ and $-6.000$ for $n$. Plotted against plain $x$, the potential has an average slope of $-2.52$. A fit without the shift would therefore miss the law at these depths.

## Where to end the mesh

A starting field other than $F_s$ adds a constant $c$ to the first integral, $\phi'^2=\tfrac45A\phi^{5/2}+c$. For $c>0$ the potential reaches zero with residual field $\sqrt c$. For $c<0$ the slope vanishes at positive $\phi$, and the potential turns upward. With a starting field 1% too large, $\phi=0$ is reached at 10.4 nm; with one 1% too small, the upturn comes at 9.2 nm.

To see why so small an error matters, add a small $\delta$ to $\phi$ and linearize:

$$\delta''=\tfrac32A\phi^{1/2}\delta=\tfrac32\frac{A\sqrt C}{X^2}\,\delta=\frac{30}{X^2}\,\delta,$$

because $A\sqrt C=20$. Trying $\delta=X^q$ gives $q(q-1)=30$, so $q=6$ or $q=-5$. The growing part, compared with $\phi\propto X^{-4}$, rises as $X^{10}$. Outward shooting is therefore delicate.

A two-point boundary calculation profits from the same powers. Suppose that $\phi=0$ is imposed at $X=L$ while $\phi_s$ is held fixed. For $L\gg x_0$ the disturbance is roughly

$$\delta\approx-\frac{C}{L^{10}}\left(X^6-\frac{x_0^{11}}{X^5}\right),$$

which vanishes at the surface and is close to $-C/L^4$ at $L$. Its slope at the surface is $-11Cx_0^5/L^{10}$, to be compared with $\phi'=-4C/x_0^5$. The relative error of the surface field is thus about $\tfrac{11}{4}(x_0/L)^{10}$, or a few parts per million for $L=4x_0$. This is an order-of-magnitude estimate, since $\delta$ is not small near $L$. A short mesh therefore serves for the sheet density if this is taken from the surface field as $\varepsilon F_s/e$. Summing the density over the mesh is less accurate, because the field left at the far end is of relative order $(x_0/L)^5$. The tail near the far boundary is still wrong.

## First limit of the model: electron waves

Thomas-Fermi theory treats the potential as nearly constant over an electron wavelength. The natural length is the effective Bohr radius $a^*=4\pi\varepsilon\hbar^2/(me^2)$. Since $k_F^2=2me\phi/\hbar^2$, Poisson's equation becomes

$$(k_F^2)''=\frac{2me^2}{\varepsilon\hbar^2}\frac{k_F^3}{3\pi^2}=\frac{8\pi}{a^*}\frac{k_F^3}{3\pi^2}=\frac{8k_F^3}{3\pi a^*}.$$

Inserting $k_F=K/X^2$ gives $20K^2=8K^3/(3\pi a^*)$, so

$$K=\frac{15\pi a^*}{2},\qquad n=\frac{K^3}{3\pi^2X^6}=\frac{1125\pi a^{*3}}{8X^6}.$$

The semiclassical condition is that $|d(1/k_F)/dx|=2X/K=4X/(15\pi a^*)$ be small. It grows with depth and reaches one at $X=15\pi a^*/4$. The inverse-sixth-power tail is thus an intermediate law, not the true behaviour at infinite depth. Here $a^*=7.06$ nm, and the condition has failed completely at $x=69$ nm.

Near the surface the question is how many subbands the layer holds. At the Fermi energy, motion along $x$ with no momentum parallel to the surface obeys $\psi''=-(K^2/X^4)\psi$. For a hard wall at $X=x_0$, try $\psi=X\sin\theta$ with $\theta=K/X-K/x_0$ and $\theta'=-K/X^2$:

$$\psi'=\sin\theta-\frac KX\cos\theta,$$

$$\psi''=-\frac K{X^2}\cos\theta+\frac K{X^2}\cos\theta-\frac{K^2}{X^3}\sin\theta=-\frac{K^2}{X^4}\psi .$$

The nodes beyond the wall lie where $K/x_0-K/X=j\pi$ with $j=1,2,\dots$, so $j<K/(\pi x_0)=7.5\,a^*/x_0$. In one dimension the number of bound states equals the number of nodes of this zero-energy solution. Apart from the threshold case of an integer ratio, the well therefore binds as many subbands as the integer part of $7.5a^*/x_0$.

For the example this ratio is 3.87, so three subbands are bound. Diagonalization in the Thomas-Fermi well finds 3, and it finds 7 and 15 when $x_0/a^*$ is halved and quartered, in agreement with the rule.

Three subbands are few. A self-consistent Schrödinger-Poisson calculation in the Hartree approximation, at 10 K and with the surface depth held at 0.20 eV, gives 0.645 of the Thomas-Fermi sheet density, or $4.2\times10^{12}\ \mathrm{cm^{-2}}$. A finer mesh and a longer box move the ratio by about $10^{-5}$. The reason for the deficit follows from Poisson's equation. Integrating by parts, with $x\phi'\to0$ deep inside,

$$\frac e\varepsilon\int_0^\infty x\,n\,dx=\int_0^\infty x\,\phi''\,dx=-\int_0^\infty\phi'\,dx=\phi_s-\phi(\infty).$$

The left side is $eN_s\langle x\rangle/\varepsilon$, where $\langle x\rangle$ is the mean depth of the charge. At a given potential drop, charge that sits deeper must be smaller in amount. In Thomas-Fermi theory $\langle x\rangle=x_0/4=3.42$ nm. The Hartree wave functions vanish at the wall, and their charge has $\langle x\rangle=5.4$ nm in a box 212 nm long. The field is zero at the end of the box, so the identity holds with that end as the upper limit. In a longer box the thermal tail at 10 K raises $\langle x\rangle$ slowly, by 0.03 to 0.04 nm per doubling. The product $0.645\times5.40/3.42=1.02$ shows that the total drop is almost unchanged.

The deficit belongs to the hard wall. If the wave functions meet the contact with zero slope instead, the charge sits closer to it, and the same calculation gives about 1.3 times the Thomas-Fermi sheet density. With either condition, the density at $x_0$, $2x_0$ and $3x_0$ lies roughly 10 to 30% from the inverse-sixth-power law, sometimes above it and sometimes below. For this contact the law is therefore only a rough guide to the local density.

The Thomas-Fermi model improves as $x_0/a^*$ falls. Halving and quartering this ratio, with the material fixed and the surface depth raised 16-fold and 256-fold, brings the Hartree-to-Thomas-Fermi ratio to 0.795 and 0.889. These depths test the limit of the idealized band; they do not describe a contact to this material.

## Second limit of the model: temperature

The gas is degenerate only while $e\phi\gg k_BT$. In the zero-temperature profile, equality occurs at $X=x_0(e\phi_s/k_BT)^{1/4}$, that is, at $x=39.7$ nm for 10 K and at 9.1 nm for 300 K. Well beyond it the gas obeys Boltzmann statistics, with pressure $nk_BT$ and $n\propto e^{e\phi/k_BT}$. The stress balance becomes $\varepsilon F^2/2=nk_BT$, and

$$\frac{d}{dx}n^{-1/2}=-\frac12n^{-1/2}\,\frac{e\phi'}{k_BT}=\frac{eF}{2k_BT\sqrt n}=\frac{e}{\sqrt{2\varepsilon k_BT}} .$$

Hence $n^{-1/2}$ is linear in depth, and the thermal tail falls as the inverse square of a shifted distance.

With Fermi-Dirac statistics kept in the local model, and $e\phi_s$ held fixed, the surface field at 300 K is 5.0% above its zero-temperature value. The tail changes far more. At $x=3x_0$ the density is $4.0\times10^{16}\ \mathrm{cm^{-3}}$ instead of $5.8\times10^{15}\ \mathrm{cm^{-3}}$. At 10 K the density there is within about 1% of the zero-temperature law, but only because the two curves cross nearby. The density is 5% below the law at $x=2x_0$ and 35% above it at $x=4x_0$, where the Boltzmann tail is taking over.

## The model beside a real solid

The mass, the permittivity and a gap of 1.7 eV are rough typical values for the black perovskite phase of CsPbI$_3$, whose single conduction valley fits the model. The surface depth is a choice and represents a strongly accumulating contact. The sheet density depends strongly on how the electron waves meet the contact. At this fixed depth and 10 K, the Thomas-Fermi value is too large by $1/0.645$, a factor of about 1.55, if the waves vanish there, and too small by a factor of about 1.3 if they have zero slope there. At 300 K the zero-temperature Thomas-Fermi value is off in the same directions, by a factor of about 1.4 in each case. A metal into which the waves penetrate needs a calculation of the interface itself. With the permittivity kept at 20, the other corrections sized here are smaller:

- A 20% heavier mass raises $N_s$ by 15%, since $N_s\propto1/x_0\propto n_s^{1/2}\propto m^{3/4}$. This indicates the effect of an uncertain or anisotropic mass.
- Two-band nonparabolicity replaces $e\phi$ by $e\phi(1+e\phi/E_g)$ in $k_F^2$, where $E_g$ is the gap. It multiplies the surface density by $(1+0.20/1.7)^{3/2}=1.18$.
- The local exchange potential of a uniform gas, $e^2k_F/(4\pi^2\varepsilon)$ in magnitude, is 20 meV at the surface, a tenth of the band bending, and raises the Thomas-Fermi sheet density by about 10%. It falls only as $k_F\propto X^{-2}$, while $e\phi$ falls as $X^{-4}$. On the Thomas-Fermi profile the two are equal near $x=29$ nm, so exchange, which the Hartree calculation also omits, is not a small correction in the tail. This assumes that the lattice screens fully, which is doubtful for electrons of such high kinetic energy. With a permittivity of 5, for example, exchange would be about 80 meV and would raise the Thomas-Fermi sheet density by nearly half.

The bending is 0.12 of the gap, so no valence state lies level with a conduction state anywhere in the layer, and elastic interband tunnelling is closed. Real halide perovskites also contain mobile ions and charged defects, which can screen the contact; their effect is not sized here. Ionized residual donors end the power law where $n$ falls to their density. A donor density of about $6\times10^{15}\ \mathrm{cm^{-3}}$ would already do so near $x=3x_0=41$ nm, where the local model then gives twice the density of the law. This donor density is below the Mott density ($N_D^{1/3}a^*=0.13$ against about 0.26), so at 10 K such donors, bound by about 5 meV, may be neutral instead, and this estimate then does not apply. The remaining values are in the numerical output.

## Computed values

```
band mass: 0.15 electron masses
relative permittivity: 20
surface depth e*phi_s: 0.20 eV; rough gap: 1.7 eV
effective Bohr radius a*: 7.056 nm
effective Rydberg: 5.10 meV
surface Fermi wavenumber: 0.8874 1/nm
surface density n_s: 2.360e+19 cm^-3
box count / density formula: 1.00046
shift x0: 13.688 nm; mean depth x0/4: 3.422 nm
constant C: 7019.9 V nm^4
surface field, formula: 0.58447 MV/cm
surface field, shooting: 0.58447 MV/cm
sheet density: 6.460e+12 cm^-2
sheet charge: 1.035 uC/cm2
shooting x=0.00 nm: e*phi=200.000 meV, n=2.360e+19 cm^-3
shooting x=13.69 nm: e*phi=12.500 meV, n=3.687e+17 cm^-3
shooting x=27.38 nm: e*phi=2.469 meV, n=3.237e+16 cm^-3
shooting x=41.06 nm: e*phi=0.781 meV, n=5.761e+15 cm^-3
log slope of phi in x+x0: -4.0000
log slope of n in x+x0: -6.0000
log slope of phi in plain x, x0 to 3x0: -2.524
field 1% too steep: phi = 0 at 10.41 nm
field 1% too shallow: phi turns up at 9.23 nm
semiclassical limit, depth x: 69.4 nm
e*phi = kT at 10 K, depth x: 39.7 nm
e*phi = kT at 300 K, depth x: 9.1 nm
surface field ratio 10 K / 0 K: 1.00006
surface field ratio 300 K / 0 K: 1.0500
n at x=1x0: 10 K 3.673e+17, 300 K 4.522e+17 cm^-3
n at x=3x0: 10 K 5.829e+15, 300 K 3.963e+16 cm^-3
7.5 a*/x0: 3.866
bound subbands in TF well, x0/a* = s, s/2, s/4: [3, 7, 15]
s = x0/a*: 1.9399
Hartree occupied subbands at 10 K: 3
Hartree/TF sheet density at s: 0.6452
  shift with finer mesh, longer box: -1.1e-05
Hartree/TF sheet density at s/2: 0.7945
Hartree/TF sheet density at s/4: 0.8890
Hartree mean depth: 5.396 nm
  shift: 2.4e-02 nm
local exchange potential at surface: 20.3 meV
nonparabolic factor on n_s (two-band): 1.182
sheet density factor for 20% heavier mass: 1.147
band bending / gap: 0.118
```
